# Echo attenuation by free diffusion in steady and pulsed field gradients: a program that tests the result

```python
"""Diffusion attenuation of spin echoes from the Bloch-Torrey equation.

Result under test, for free diffusion and ideal pi pulses:
  Hahn echo, steady gradient G, pi pulse at tau, echo at 2 tau:
      E = exp(-(2/3) gamma^2 G^2 D tau^3)
  two rectangular gradient pulses g of length delta, leading edges Delta apart:
      E = exp(-gamma^2 g^2 delta^2 D (Delta - delta/3))
E is the echo with gradients divided by the echo without gradients.
gamma: proton gyromagnetic ratio, D: diffusion coefficient,
T2: transverse relaxation time, k: wave number of the magnetization helix.
The equation is solved in a slab with reflecting walls, in a cosine basis;
the centre of a wide slab represents an unbounded liquid.
All quantities are in SI units unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm

gamma = physical_constants["proton gyromag. ratio"][0]
D = 2.0e-9
T2 = 0.100
MODES = 160
mode = np.arange(MODES)
norm = np.where(mode == 0, 1.0, np.sqrt(2.0))


def basis(z, width):
    """Reflecting-wall modes at positions z, measured from the slab centre."""
    z = np.atleast_1d(z)
    return norm * np.cos(np.pi * np.outer(z / width + 0.5, mode))


def evolve(width, sequence, gradient_scale=1.0):
    """Mode coefficients after a list of (duration, gradient) and 'pi' items."""
    x, w = np.polynomial.legendre.leggauss(400)
    z = x * width / 2
    phi = basis(z, width)
    position = phi.T @ ((w / 2 * z)[:, None] * phi)
    decay = np.diag(D * (np.pi * mode / width) ** 2 + 1 / T2)
    c = np.zeros(MODES, dtype=complex)
    c[0] = 1.0
    for item in sequence:
        if item == "pi":
            c = c.conj()
        else:
            duration, grad = item
            generator = -decay - 1j * gamma * gradient_scale * grad * position
            c = expm(generator * duration) @ c
    return c


def local(c, width, z=0.0):
    return (basis(z, width) @ c)[0]


def attenuation(width, sequence):
    """Return E at the slab centre and E averaged over the slab."""
    on = evolve(width, sequence)
    off = evolve(width, sequence, 0.0)
    return local(on, width) / local(off, width), on[0] / off[0]


def pulsed_sequence(g, delta, Delta, start, t_pi, t_echo):
    second = start + Delta
    return [(start, 0.0), (delta, g), (t_pi - start - delta, 0.0), "pi",
            (second - t_pi, 0.0), (delta, g),
            (t_echo - second - delta, 0.0)]


def phase_variance(sequence, steps=1500):
    """Variance of a single-spin phase from the Brownian covariance."""
    total = sum(item[0] for item in sequence if item != "pi")
    h = total / steps
    t = (np.arange(steps) + 0.5) * h
    effective = np.zeros(steps)
    begin, sign = 0.0, 1.0
    for item in sequence:
        if item == "pi":
            sign = -sign
        else:
            end = begin + item[0]
            effective[(t > begin) & (t < end)] = sign * item[1]
            begin = end
    covariance = 2 * D * np.minimum.outer(t, t)
    return gamma**2 * h**2 * (effective @ covariance @ effective)


WIDE = 200e-6
# Cosine truncation at the walls limits the slab solution to about 1e-5.
TOL = 1e-4

# Hahn echo in a steady gradient
G, tau = 0.1, 0.010
hahn = [(tau, G), "pi", (tau, G)]
b_hahn = 2 / 3 * gamma**2 * G**2 * tau**3
E_hahn = np.exp(-b_hahn * D)
E_hahn_num, _ = attenuation(WIDE, hahn)
assert abs(E_hahn_num - E_hahn) < TOL
hahn_raw = local(evolve(WIDE, hahn), WIDE)
relax_hahn = np.exp(-2 * tau / T2)
assert abs(hahn_raw - relax_hahn * E_hahn) < TOL
var_hahn = phase_variance(hahn)
assert abs(var_hahn / 2 / (b_hahn * D) - 1) < 1e-5

# The helix just before the pi pulse, away from the centre
z_test = 10e-6
k_tau = gamma * G * tau
helix_num = local(evolve(WIDE, [(tau, G)]), WIDE, z_test)
helix = np.exp(-tau / T2 - D * k_tau**2 * tau / 3 - 1j * k_tau * z_test)
assert abs(helix_num - helix) < TOL

# The same total time without a pi pulse
no_pi_num = abs(local(evolve(WIDE, [(2 * tau, G)]), WIDE)) / relax_hahn
no_pi = np.exp(-8 / 3 * gamma**2 * G**2 * D * tau**3)
assert abs(no_pi_num - no_pi) < TOL

# Pulsed gradients, with two positions of the pi pulse
g, delta, Delta = 0.3, 0.002, 0.020
start, t_pi, t_echo = 0.002, 0.015, 0.030
pulsed = pulsed_sequence(g, delta, Delta, start, t_pi, t_echo)
q = gamma * g * delta
b_pulsed = q**2 * (Delta - delta / 3)
E_pulsed = np.exp(-b_pulsed * D)
E_pulsed_num, _ = attenuation(WIDE, pulsed)
assert abs(E_pulsed_num - E_pulsed) < TOL
t_pi_early = 0.010
early = pulsed_sequence(g, delta, Delta, start, t_pi_early, t_echo)
E_early_num, _ = attenuation(WIDE, early)
assert abs(E_early_num - E_pulsed) < TOL
var_pulsed = phase_variance(pulsed)
assert abs(var_pulsed / 2 / (b_pulsed * D) - 1) < 1e-5
relax_pulsed = np.exp(-t_echo / T2)

# Parts of the time integral of k squared
ramp_up = quad(lambda t: (gamma * g * t) ** 2, 0, delta)[0]
ramp_down = quad(lambda t: (q - gamma * g * t) ** 2, 0, delta)[0]
plateau = q**2 * (Delta - delta)
assert abs((ramp_up + plateau + ramp_down) / b_pulsed - 1) < 1e-10

# Long gradient pulses, where the finite-length term is large
g2, delta2, Delta2 = 0.1, 0.008, 0.012
long_pulses = pulsed_sequence(g2, delta2, Delta2, 0.002, 0.012, 0.024)
q2 = gamma * g2 * delta2
E_long = np.exp(-q2**2 * D * (Delta2 - delta2 / 3))
E_long_short_limit = np.exp(-q2**2 * D * Delta2)
E_long_num, _ = attenuation(WIDE, long_pulses)
assert abs(E_long_num - E_long) < TOL
assert abs(E_long_num - E_long_short_limit) > 100 * TOL

# Influence of reflecting walls on the slab-averaged Hahn echo
widths = [5e-6, 20e-6, 200e-6, 400e-6]
averages = [attenuation(width, hahn)[1].real for width in widths]
assert averages[0] > 2 * E_hahn
edge_ratio = (averages[2] - E_hahn) / (averages[3] - E_hahn)
assert abs(edge_ratio - 2) < 0.04

print(f"gamma (proton) = {gamma:.6e} rad/(s T)")
print(f"D = {D:.1e} m^2/s;  T2 = {T2*1e3:.0f} ms")
print("HAHN ECHO")
print(f"G = {G:.1f} T/m;  tau = {tau*1e3:.0f} ms")
print(f"k just before pi pulse = {k_tau:.4e} rad/m")
print(f"helix pitch at that time = {2*np.pi/k_tau*1e6:.2f} micrometre")
print(f"b = {b_hahn:.4e} s/m^2 = {b_hahn*1e-6:.1f} s/mm^2")
print(f"exponent b D = {b_hahn*D:.4f}")
print(f"E, formula = {E_hahn:.5f}")
print(f"E, slab centre = {E_hahn_num.real:.5f}")
print(f"half phase variance = {var_hahn/2:.4f} rad^2")
print(f"relaxation factor = {relax_hahn:.4f}")
print(f"echo with relaxation = {relax_hahn*E_hahn:.4f}")
print(f"local diffusion factor without pi pulse: formula {no_pi:.4f}")
print(f"local diffusion factor without pi pulse: slab {no_pi_num:.4f}")
print(f"helix test position = {z_test*1e6:.0f} micrometre")
print(f"helix m/m0, formula = {helix:.4f}")
print(f"helix m/m0, slab = {helix_num:.4f}")
print("PULSED GRADIENTS")
print(f"g = {g:.1f} T/m;  delta = {delta*1e3:.0f} ms")
print(f"Delta = {Delta*1e3:.0f} ms;  first pulse at {start*1e3:.0f} ms")
print(f"pi pulse at {t_pi*1e3:.0f} ms;  echo at {t_echo*1e3:.0f} ms")
print(f"q = {q:.4e} rad/m")
print(f"Delta - delta/3 = {(Delta-delta/3)*1e3:.4f} ms")
print(f"b from each ramp = {ramp_up:.4e} s/m^2")
print(f"b from plateau = {plateau:.4e} s/m^2")
print(f"b total = {b_pulsed:.4e} s/m^2 = {b_pulsed*1e-6:.1f} s/mm^2")
print(f"exponent b D = {b_pulsed*D:.4f}")
print(f"E, formula = {E_pulsed:.5f}")
print(f"E, slab centre = {E_pulsed_num.real:.5f}")
print(f"E, pi pulse at {t_pi_early*1e3:.0f} ms = {E_early_num.real:.5f}")
print(f"half phase variance = {var_pulsed/2:.4f} rad^2")
print(f"relaxation factor = {relax_pulsed:.4f}")
print(f"echo with relaxation = {relax_pulsed*E_pulsed:.4f}")
print("LONG GRADIENT PULSES")
print(f"g = {g2:.1f} T/m;  delta = {delta2*1e3:.0f} ms;"
      f"  Delta = {Delta2*1e3:.0f} ms")
print(f"E, formula = {E_long:.5f}")
print(f"E, slab centre = {E_long_num.real:.5f}")
print(f"E if delta/3 is dropped = {E_long_short_limit:.5f}")
print("SLAB-AVERAGED HAHN ECHO, REFLECTING WALLS")
print(f"rms displacement in 2 tau = {np.sqrt(4*D*tau)*1e6:.2f} micrometre")
for width, value in zip(widths, averages):
    print(f"width {width*1e6:.0f} micrometre: E = {value:.5f}")
print(f"wall correction ratio, 200 to 400 micrometre = {edge_ratio:.3f}")
print("tests ok")
```

Running it gives:

```
gamma (proton) = 2.675222e+08 rad/(s T)
D = 2.0e-09 m^2/s;  T2 = 100 ms
HAHN ECHO
G = 0.1 T/m;  tau = 10 ms
k just before pi pulse = 2.6752e+05 rad/m
helix pitch at that time = 23.49 micrometre
b = 4.7712e+08 s/m^2 = 477.1 s/mm^2
exponent b D = 0.9542
E, formula = 0.38510
E, slab centre = 0.38511
half phase variance = 0.9542 rad^2
relaxation factor = 0.8187
echo with relaxation = 0.3153
local diffusion factor without pi pulse: formula 0.0220
local diffusion factor without pi pulse: slab 0.0220
helix test position = 10 micrometre
helix m/m0, formula = -0.5015-0.2525j
helix m/m0, slab = -0.5015-0.2525j
PULSED GRADIENTS
g = 0.3 T/m;  delta = 2 ms
Delta = 20 ms;  first pulse at 2 ms
pi pulse at 15 ms;  echo at 30 ms
q = 1.6051e+05 rad/m
Delta - delta/3 = 19.3333 ms
b from each ramp = 1.7176e+07 s/m^2
b from plateau = 4.6376e+08 s/m^2
b total = 4.9811e+08 s/m^2 = 498.1 s/mm^2
exponent b D = 0.9962
E, formula = 0.36927
E, slab centre = 0.36927
E, pi pulse at 10 ms = 0.36927
half phase variance = 0.9962 rad^2
relaxation factor = 0.7408
echo with relaxation = 0.2736
LONG GRADIENT PULSES
g = 0.1 T/m;  delta = 8 ms;  Delta = 12 ms
E, formula = 0.42528
E, slab centre = 0.42528
E if delta/3 is dropped = 0.33311
SLAB-AVERAGED HAHN ECHO, REFLECTING WALLS
rms displacement in 2 tau = 8.94 micrometre
width 5 micrometre: E = 0.97020
width 20 micrometre: E = 0.58392
width 200 micrometre: E = 0.40494
width 400 micrometre: E = 0.39502
wall correction ratio, 200 to 400 micrometre = 2.000
tests ok
```
